Resonance Raman intensities from the slope of the upper surface: two derivations of the Savin formula

1. Conventions and the statement to be derived

I take a molecule in the Born–Oppenheimer approximation, with a nondegenerate ground electronic state of potential V_g and one nondegenerate excited state of potential V_e. The potential V_g is harmonic, with angular frequencies ω_k, the largest of which is ω_max. From the mass-weighted normal coordinates Q_k I form the dimensionless coordinates q_k = √(ω_k/ħ) Q_k, with p_k = −i ∂/∂q_k and a_k = (q_k + i p_k)/√2. I divide all Hamiltonians by ħ and count energy from the vibrational ground level:

H_g = Σ_k ω_k (p_k² + q_k² − 1)/2,   H_g|0⟩ = 0.

The molecule starts in |0⟩, whose wave function is the product of the factors π^(−1/4) exp(−q_k²/2). I fix the phase of the state with one quantum in mode k by |1_k⟩ = √2 q_k|0⟩.

I split the gap between the two surfaces into its value at q = 0, its linear part and the rest:

(V_e − V_g)/ħ = ω_v + G + W,   G = Σ_k g_k q_k.   (1)

Here ω_v is the vertical transition frequency and W(q) holds all terms of second and higher order. I measure W by the norm w = ‖W|0⟩‖, which I take to be finite. Since V_g is stationary at q = 0, ħg_k is the slope ∂V_e/∂q_k at that point. I define

Δ_k = −g_k/ω_k,   σ² = Σ_k g_k²/2 = Σ_k ω_k²Δ_k²/2,   (2)

and require σ > 0. Thus ħω_k|Δ_k| = |∂V_e/∂q_k|, and Δ_k is positive when V_e falls toward positive q_k. The definition does not require V_e to have a minimum.

Nuclear motion on the upper surface, counted from ω_v, is governed by the self-adjoint operator K = H_g + G + W. For light of angular frequency ω_L I write δ = ω_L − ω_v and z = δ + iΓ, where Γ > 0 is an amplitude damping rate common to all upper levels. I take the transition dipole μ to be independent of q (the Condon approximation) and keep the resonant term of the Kramers–Heisenberg–Dirac formula, which is of second order in the coupling to the field. The Rayleigh and Raman polarizabilities are then the tensor μ_i μ_j/ħ multiplied, respectively, by

Φ(z) = ⟨0|(K − z)⁻¹|0⟩,   A_k(z) = ⟨1_k|(K − z)⁻¹|0⟩.   (3)

The absorption cross section is proportional to ω_L L(δ), where L = Im Φ/π is a line shape of unit area. The Raman cross section of the fundamental of mode k, counted in photons, is proportional to ω_L (ω_L − ω_k)³ |A_k|². All modes share one tensor, so the average over orientations cancels in ratios. By the intensity I_k I mean |A_k|², with the frequency factor removed.

By the short-time limit I mean ω_max/σ → 0 and w/σ → 0, with z/σ and all g_k/σ fixed. I want to show that in this limit, wherever I_l is not zero,

I_k/I_l = g_k²/g_l² = ω_k²Δ_k²/(ω_l²Δ_l²),   (4)

which is the Savin formula. I also want to show that, if Γ is sent to zero afterwards, L(δ) becomes

ρ(δ) = exp(−δ²/(2σ²))/(σ√(2π)).   (5)

This Gaussian has variance σ². It falls to half its height at δ = ±σ√(2 ln 2), so its full width at half maximum is σ√(8 ln 2).

2. First route: a wave packet in time

For Γ > 0 the resolvent is a half-sided Fourier transform,

(K − z)⁻¹ = i ∫₀^∞ exp(izt) exp(−iKt) dt.

I write |0(t)⟩ = exp(−iKt)|0⟩ for the packet launched on the upper surface, and I need the two overlaps C_0(t) = ⟨0|0(t)⟩ and C_k(t) = ⟨1_k|0(t)⟩. In terms of them,

Φ = i ∫₀^∞ exp(izt) C_0(t) dt,   A_k = i ∫₀^∞ exp(izt) C_k(t) dt.   (6)

My plan is to replace K by its gradient term G and to bound the error. Duhamel's formula gives the difference of the two propagators:

exp(−iKt) − exp(−iGt) = −i ∫₀^t exp(−iK(t − s)) (H_g + W) exp(−iGs) ds.

I apply both sides to |0⟩. The first factor under the integral is unitary and drops out of the norm. The operator W commutes with G, so its term has norm w. For the term in H_g I use the fact that exp(−iGs) shifts each momentum p_k by −g_k s. Together with H_g|0⟩ = 0 this gives

H_g exp(−iGs)|0⟩ = exp(−iGs) [−s Σ_k ω_k g_k p_k + (s²/2) Σ_k ω_k g_k²] |0⟩.

In the ground state the momenta are uncorrelated and ⟨p_k²⟩ = 1/2. The first term in the bracket therefore contributes a norm s√(Σ_k ω_k² g_k²/2), which is at most ω_max σ s. The second contributes at most ω_max σ² s². Adding the three pieces and integrating over s, I obtain

‖ |0(t)⟩ − exp(−iGt)|0⟩ ‖ ≤ η(t) = w t + ω_max σ t²/2 + ω_max σ² t³/3.   (7)

At fixed σt, each term of η is proportional to wt or to ω_max t. This is the sense in which the time has to be short: it may be of the order of 1/σ, but it must be much less than 1/ω_max and 1/w. During such a time the packet keeps its position and its shape and acquires the momenta −g_k t.

The operator exp(−iGt) is a product over modes, so the overlaps reduce to two one-dimensional integrals over the whole real axis:

π^(−1/2) ∫ exp(−q² − igqt) dq = exp(−g²t²/4),

π^(−1/2) ∫ √2 q exp(−q² − igqt) dq = −(igt/√2) exp(−g²t²/4).

The first follows by completing the square, and the second by differentiating the first with respect to gt. In C_0 every mode supplies the first integral. In C_k mode k supplies the second and all other modes the first. With (2), and with errors no larger than η(t),

C_0(t) ≈ exp(−σ²t²/2),

C_k(t) ≈ −(i g_k t/√2) exp(−σ²t²/2) = (i ω_k Δ_k t/√2) exp(−σ²t²/2).   (8)

The overlaps in (8) decay on the time scale 1/σ, which all the slopes set together. When I insert them in (6), the error of either amplitude is at most

∫₀^∞ exp(−Γt) η(t) dt = w/Γ² + ω_max σ/Γ³ + 2ω_max σ²/Γ⁴.   (9)

Measured in units of 1/σ, this vanishes in the short-time limit. The integral for Φ is then

Φ_G(z) = i ∫₀^∞ exp(izt − σ²t²/2) dt = (i/σ) √(π/2) exp(−z²/(2σ²)) erfc(−iz/(σ√2)).   (10)

The extra factor it in C_k is what differentiation with respect to z brings down from exp(izt). Denoting that derivative by a prime, I find

A_k = (ω_k Δ_k/√2) Φ_G′(z),   I_k = (ω_k²Δ_k²/2) |Φ_G′(z)|².   (11)

The function Φ_G′ carries no mode label. It cancels between two modes, and (4) follows.

For the absorption I take the imaginary part of (10). The Gaussian is even in t, so I can extend the integral to negative times:

L(δ) = (1/(2π)) ∫ exp(iδt − Γ|t| − σ²t²/2) dt.

By the convolution theorem this is ρ convolved with a Lorentzian of half width Γ. For Γ → 0 it is ρ itself, which proves (5).

3. Second route: a sum over stationary states

Here I start again from (3) and use neither a time variable nor any result of section 2. I set W = 0. Completing the square in each mode gives

K = Σ_k ω_k [p_k² + (q_k − Δ_k)² − 1]/2 − Σ_k ω_k S_k,   S_k = Δ_k²/2.

The upper surface is now a copy of the lower one, with its minimum at q_k = Δ_k. Its eigenstates |n⟩ are labelled by a list n of quantum numbers n_k, and their eigenvalues are

ε_n = Σ_k ω_k (n_k − S_k).

I need their overlaps with |0⟩ and |1_k⟩, and I first treat a single mode. The lowering operator of the displaced oscillator is b = a − Δ/√2. Since a|0⟩ = 0, I have b|0⟩ = −(Δ/√2)|0⟩. Projecting this on the upper state with n − 1 quanta gives a recurrence for the real overlaps f_n = ⟨n|0⟩:

√n f_n = −(Δ/√2) f_(n−1).

Squaring and normalizing, I get the Poisson weights P_n = f_n² = exp(−S) Sⁿ/n!. The overlap of an upper state with the one-quantum state of the lower surface is

⟨0|a|n⟩ = ⟨0|(b + Δ/√2)|n⟩ = √n f_(n−1) + (Δ/√2) f_n.

I multiply it by f_n and use the recurrence in the first term, which gives (Δ/√2)(P_n − P_(n−1)), with P_(−1) = 0.

For several modes, P_n is the product of the Poisson weights of the single modes. Let n − e_k be the list n with n_k lowered by one. The two facts I carry forward are

⟨1_k|n⟩⟨n|0⟩ = (Δ_k/√2)(P_n − P_(n−e_k)),   n_k P_n = S_k P_(n−e_k).   (12)

Inserting the eigenstates in (3) gives Φ(z) = Σ_n P_n/(ε_n − z). Raising n_k by one raises ε_n by ω_k, so a shift of the summation index shows that

Σ_n P_(n−e_k)/(ε_n − z) = Φ(z − ω_k).

The first relation in (12) therefore yields

A_k(z) = (Δ_k/√2) [Φ(z) − Φ(z − ω_k)].   (13)

The second relation gives an equation for Φ itself. The weights sum to one, so 1 + zΦ = Σ_n P_n ε_n/(ε_n − z). I substitute the expression for ε_n in the numerator and shift the index again:

1 + zΦ(z) = −Σ_k ω_k S_k [Φ(z) − Φ(z − ω_k)].   (14)

Equations (13) and (14) hold for any frequencies and displacements when W = 0. To take the limit I turn the differences into derivatives. Every denominator satisfies |ε_n − z| ≥ Γ, and the weights are nonnegative, so |Φ| ≤ 1/Γ and |Φ″| ≤ 2/Γ³. Taylor's theorem then gives

Φ(z) − Φ(z − ω_k) = ω_k Φ′(z) + r_k,   |r_k| ≤ ω_k²/Γ³.   (15)

In (13) this means

|A_k − (ω_k Δ_k/√2) Φ′(z)| ≤ |g_k| ω_k/(√2 Γ³).   (16)

I now let the frequencies go to zero with z and the slopes fixed. The right side of (16) vanishes, and A_k becomes ω_k Δ_k/√2 times a function common to all modes. This is (4), obtained before the shape of the band is known.

For the shape I put (15) into (14). The derivative appears with the coefficient Σ_k ω_k² S_k = σ². The remainders add up to at most ω_max σ²/Γ³, which vanishes in the limit. What is left is the differential equation

σ² Φ′(z) + z Φ(z) + 1 = 0.   (17)

I have to show that the limit exists and to pick the right solution. The functions Φ are analytic in the upper half plane and bounded there by 1/Im z. By Montel's theorem, every sequence of them has a subsequence that converges locally uniformly, together with its derivatives. The limit obeys (17) and the same bound. Two solutions of (17) differ by a multiple of exp(−z²/(2σ²)), which grows without bound along z = iΓ. Hence at most one solution obeys the bound, and all subsequences converge to it.

I look for this solution in the form

Φ(z) = ∫ u(x) dx/(x − z),

with u a smooth, rapidly decaying probability density on the real axis; such a function obeys the bound. For this form, 1 + zΦ = ∫ x u(x) dx/(x − z). An integration by parts gives Φ′ = ∫ u′(x) dx/(x − z). Equation (17) is thus satisfied if

σ² u′(x) + x u(x) = 0,

and the normalized solution of this equation is u = ρ. Finally, Im[1/(x − z)]/π is a Lorentzian of unit area centred at x = δ. It follows that L(δ) → ρ(δ) as Γ → 0, which proves (5) a second time.

The function Φ_G in (10) also satisfies (17) and the bound. The two routes therefore agree on the complex amplitudes, including their signs, as well as on the ratio (4).

4. What each route assumes

Premises common to both

Both routes use a harmonic ground surface, the initial state |0⟩, one excited electronic state, a constant transition dipole, the resonant term of the polarizability and a single damping rate. Both take the short-time limit before Γ → 0.

Under these premises all fundamentals with nonzero slope have the same excitation profile, |Φ_G′|². At z → 0, equation (17) gives Φ_G′ = −1/σ², so that I_k = g_k²/(2σ⁴) at the centre of the undamped band. Combining (2) and (4) gives

g_k² = 2σ² I_k / Σ_l I_l.

The absorption width and the relative intensities of all the fundamentals thus fix the magnitudes of the slopes. They leave the signs open, because (4) and (5) contain the slopes as squares.

Premises of the first route

The first route needs no eigenstates of the upper surface. That surface may be bound or dissociative, and W may contain changes of curvature, mixing of modes and anharmonicity, provided w is small against σ.

When Γ is much less than σ, the bound (9) becomes large, and I need a further premise to use the result at finite frequencies. I cut the integrals (6) at a time T equal to a few times 1/σ. The part before T is controlled by (7). For the rest I must assume that the integrals of exp(−Γt)|C_0| and exp(−Γt)|C_k| from T to infinity are small against 1/σ: the packet must not return before the damping has removed it. This does not follow from (7). For a single mode with W = 0 the levels are equally spaced, and |C_0| returns to one at t = 2π/ω however steep the slope is.

The error bounds of this route are also absolute ones, whereas A_k near the band centre is of the order of g_k/σ². For Γ of the order of σ, the bound (9) is of the order of (w + ω_max)/σ². At such damping it secures the amplitude of a weak mode near the band centre when ω_max and w are small against |g_k| itself.

Premises of the second route

The second route assumes more about the surface: it is harmonic, with the frequencies and normal coordinates of the ground state. Its spectrum is discrete. A continuum arises in the limit, where the level spacings close up and the minimum recedes, since |Δ_k| = |g_k|/ω_k. By the bound in (15), the remainder r_k is small against the leading term ω_k Φ′ when ω_k is much less than Γ³|Φ′(z)|.

In return, the error (16) is proportional to g_k, so weak modes need no separate condition. The ratio (4) is also obtained independently of the Gaussian shape. If δ lies below the lowest level ε_0, I may replace Γ by ε_0 − δ in (15) and (16). For δ → −∞ the derivative Φ′ approaches 1/δ², so the relative error is at most of the order of ω_k/|δ|. On this surface the Savin formula therefore also holds far below resonance, for displacements of any size.

A dissociative surface that meets the no-return premise

To separate the premises I take an upper surface that is a tilted plane, W = −Σ_k ω_k q_k²/2. It has no bound states and lies outside the second route. In the momentum representation, where q = i ∂/∂p, each mode obeys

i ∂ψ/∂t = ω (p² − 1) ψ/2 + i g ∂ψ/∂p.

With y = p + gt/2, the solution that starts from the ground state is

ψ = π^(−1/4) exp[−(p + gt)²/2 − (iω/2)(t y² + g²t³/12 − t)].

Its product with the initial wave function is a Gaussian even in y. Integrating over p and multiplying the modes together, I get

C_0(t) = exp(−σ²t²/2) Π_k (1 + iω_k t/2)^(−1/2) exp(iω_k t/2 − iω_k g_k² t³/24).

Hence |C_0| ≤ exp(−σ²t²/2) at all times, and the packet does not return. The bra ⟨1_k| adds a factor i√2 p_k to the integrand. Because the Gaussian is even in y, p_k may be replaced by −g_k t/2, so that C_k = −(i g_k t/√2) C_0 at all times. By (6), the ratio (4) holds on the plane at every detuning and damping, with no limit taken.

The width behaves differently. For Γ → 0, L is the spectral distribution of K in the state |0⟩. Since K|0⟩ = (G + W)|0⟩, its variance is the variance of G + W in the ground state. For the displaced oscillators this is σ². On the plane, the odd function G and the even function W are uncorrelated, and q_k² has variance 1/2, so the variance is σ² + Σ_k ω_k²/8. At finite frequencies the plane thus keeps the intensity ratio and changes the variance, while the oscillators keep the variance and change the ratio through (13).

The size of these effects in a model

For the setting of ozone excited in its Hartley continuum I use a model symmetric triatomic. All its parameters are assumed, and the results belong to the model. I quote angular frequencies as wavenumbers, dividing them by 2πc.

I assume a symmetric stretch (mode 1) at 1100 cm⁻¹, a bend (mode 2) at 700 cm⁻¹ and an antisymmetric stretch (mode 3) at 1000 cm⁻¹. The assumed slopes are g_1 = −3300 cm⁻¹ and g_2 = −1400 cm⁻¹, the assumed vertical transition is at 40000 cm⁻¹, and the assumed damping is Γ = 500 cm⁻¹. I take V_e to be even in q_3. Then g_3 = 0, and K conserves the parity of mode 3, so A_3 = 0.

Equation (2) gives Δ_1 = 3.0, Δ_2 = 2.0 and σ = 2535 cm⁻¹. The Gaussian (5) has a full width at half maximum of 5969 cm⁻¹. The decay time 1/σ is 2.09 fs, against a period of 30.3 fs for mode 1. The Savin ratio is I_1/I_2 = 5.56. At ω_L = ω_v, restoring the frequency factor turns it into a ratio of photon cross sections of 5.39.

The expansion parameter is ω_max/σ = 0.434. Even with W = 0 the bound (7) at t = 1/σ is 0.36, so I evaluate both surfaces without taking the limit. For the oscillators I sum (13) over the upper levels, which gives:

δ = −2500 cm⁻¹:  I_1/I_2 = 5.69, or 1.02 times the Savin value
δ = 0:  I_1/I_2 = 5.55, or 0.999 times the Savin value
δ = +2500 cm⁻¹:  I_1/I_2 = 5.78, or 1.04 times the Savin value

On the plane with the same slopes, the ratio is 5.56 at all three detunings. The standard deviation of its undamped absorption band is 2600 cm⁻¹, which exceeds σ by 2.6 percent.